# Potential of a centred linear grade replacing an abrupt polarisation step: a numerical check

```python
"""
Result under test: at uniform permittivity eps, replacing an abrupt step of
built-in polarisation by a linear grade of width w centred on the step keeps
the bound sheet charge sigma = P_lower - P_upper and, with all other charge
fixed, leaves the potential outside the grade unchanged. Inside, graded minus
abrupt potential is -(sigma / (2 eps w)) (w/2 - |z|)^2.
z: growth axis, step at z = 0. Plates at z = -L1 (0 V) and z = +L2.
Polarisation is measured from that of the lower layer. SI units inside.
Material inputs are rough round values in the AlGaN-on-GaN regime.
"""
import numpy as np
from scipy.constants import e, epsilon_0, h as planck, hbar, k, m_e
from scipy.integrate import quad
from scipy.linalg import solve_banded

nm = 1e-9
step = 0.05 * nm
z = np.arange(-2000, 501) * step
z_mid = 0.5 * (z[1:] + z[:-1])
L1, L2 = 100 * nm, 25 * nm
L = L1 + L2
sigma = 2e-2                 # C/m2, equal to 2 uC/cm2
eps_rel = 10.0
eps = eps_rel * epsilon_0
w = 6 * nm
U_off, U_on = -7.0, 0.0      # upper plate potential, V
mass = 0.2 * m_e
barrier_low = 1.0            # band edge above Fermi level, lower plate, eV
band_offset = 0.35           # eV
barrier_up = barrier_low + band_offset
temperature = 300.0


def node(z_nm):
    return int(round(z_nm * nm / step)) + 2000


def grade(position, centre=0.0):
    return np.clip((position - centre) / w + 0.5, 0.0, 1.0)


def solve(polarisation, permittivity, fixed_charge, upper, band=None):
    """Finite-volume Poisson equation, with Newton steps.
    band: conduction-edge energy (eV) at zero potential; if given, mobile
    zero-temperature Thomas-Fermi electrons are included."""
    eps_mid = permittivity * np.ones(z_mid.size)
    phi = upper * (z + L1) / L
    prefactor = (2 * mass * e / hbar**2) ** 1.5 / (3 * np.pi**2)
    density = np.zeros(z.size)
    for _ in range(200):
        slope = np.zeros(z.size)
        if band is not None:
            filling = np.maximum(phi - band, 0.0)
            density = prefactor * filling**1.5
            slope = 1.5 * prefactor * np.sqrt(filling)
        displacement = -eps_mid * np.diff(phi) / step + polarisation
        charge = (fixed_charge - e * density)[1:-1]
        residual = np.diff(displacement) / step - charge
        matrix = np.zeros((3, z.size - 2))
        matrix[0, 1:] = -eps_mid[1:-1] / step**2
        matrix[1] = (eps_mid[1:] + eps_mid[:-1]) / step**2 + e * slope[1:-1]
        matrix[2, :-1] = -eps_mid[1:-1] / step**2
        change = solve_banded((1, 1), matrix, -residual)
        phi[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            return phi, density
    raise RuntimeError("Poisson solver did not converge")


none = np.zeros(z.size)
f_abrupt = (z_mid > 0).astype(float)
f_graded = grade(z_mid)
P_abrupt, P_graded = -sigma * f_abrupt, -sigma * f_graded
outside = np.abs(z) >= w / 2 - 0.1 * step

# Depleted structure: main result from the Poisson solver
phi_a, _ = solve(P_abrupt, eps, none, U_off)
phi_g, _ = solve(P_graded, eps, none, U_off)
outer_error = np.max(np.abs((phi_g - phi_a)[outside]))
assert outer_error < 1e-6
inner_formula = -sigma / (2 * eps * w) * (w / 2 - np.abs(z)) ** 2
assert np.max(np.abs((phi_g - phi_a - inner_formula)[~outside])) < 1e-6

# Outer fields and bound charge by Gauss's law from the solved potential
E_low = (-U_off - sigma * L2 / eps) / L
E_up = E_low + sigma / eps
field_low = (phi_g[node(-50)] - phi_g[node(-40)]) / (10 * nm)
field_up = (phi_g[node(10)] - phi_g[node(20)]) / (10 * nm)
gauss_charge = eps * (field_up - field_low)
assert abs(field_low - E_low) < 1e3 and abs(field_up - E_up) < 1e3
assert abs(gauss_charge / sigma - 1) < 1e-5
field_centre = (phi_g[node(0) - 1] - phi_g[node(0) + 1]) / (2 * step)
assert abs(field_centre / (0.5 * (E_low + E_up)) - 1) < 1e-5

# Superposition of charged sheets, independent of plates and of the solver
K = sigma / eps * nm         # field jump in V/nm
w_nm = w / nm
for point in (-10.0, -3.0, -1.2, 0.0, 2.0, 15.0):
    cuts = sorted({-w_nm / 2, min(max(point, -w_nm / 2), w_nm / 2), w_nm / 2})
    slab = sum(quad(lambda s: -K / (2 * w_nm) * abs(point - s), a, b)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))
    sheet = -K * abs(point) / 2
    gap = max(w_nm / 2 - abs(point), 0.0)
    assert abs(slab - sheet + K / (2 * w_nm) * gap**2) < 1e-9

# A symmetric but non-linear grade also leaves the outside unchanged
f_smooth = 0.5 * (1 + np.sin(np.pi * (f_graded - 0.5)))
phi_s, _ = solve(-sigma * f_smooth, eps, none, U_off)
assert np.max(np.abs((phi_s - phi_a)[outside])) < 1e-6
assert np.max(np.abs(phi_s - phi_g)) > 1e-3


def outer_pattern(dipole_step):
    return dipole_step * ((z > 0) - (z + L1) / L)


edge = node(-3)
# Displaced centre
d = 0.5 * nm
phi_d, _ = solve(-sigma * grade(z_mid, d), eps, none, U_off)
step_d = sigma * d / eps
far = (z <= -w / 2) | (z >= w / 2 + d + 0.1 * step)
assert np.max(np.abs((phi_d - phi_a - outer_pattern(step_d))[far])) < 1e-6
# Bowed polarisation
bow = 0.1
f_bowed = f_graded - bow * f_graded * (1 - f_graded)
phi_b, _ = solve(-sigma * f_bowed, eps, none, U_off)
step_b = bow * sigma * w / (6 * eps)
assert np.max(np.abs((phi_b - phi_a - outer_pattern(step_b))[outside])) \
    < 1e-3 * step_b
# Permittivity contrast (formula is first order in the contrast)
contrast = 0.04
phi_ea, _ = solve(P_abrupt, eps * (1 + contrast * (0.5 - f_abrupt)),
                  none, U_off)
phi_eg, _ = solve(P_graded, eps * (1 + contrast * (0.5 - f_graded)),
                  none, U_off)
step_e = contrast * sigma * w / (6 * eps)
shift_e = (phi_eg - phi_ea)[edge]
assert abs(shift_e / outer_pattern(step_e)[edge] - 1) < 0.1

# Fixed background donors: they bend both potentials equally
donors = 1e22                # m^-3
donor_charge = e * donors * np.ones(z.size)
phi_na, _ = solve(P_abrupt, eps, donor_charge, U_off)
phi_ng, _ = solve(P_graded, eps, donor_charge, U_off)
donor_bend = np.max(phi_na - phi_a)
assert abs(donor_bend / (e * donors * L**2 / (8 * eps)) - 1) < 1e-3
assert np.max(np.abs((phi_ng - phi_na)[outside])) < 1e-6

# Thermal electrons in the depleted structure: upper bound on their sheet
N_c = 2 * (mass * k * temperature / (2 * np.pi * hbar**2)) ** 1.5
thermal_sheet = N_c * np.exp(-barrier_low * e / (k * temperature)) * L
assert np.all(np.diff(phi_g) < 0)   # band edge rises away from lower plate

# Tunnelling from the upper plate through a triangular barrier
tunnel_length = barrier_up / E_up
assert tunnel_length < L2 - w / 2
wkb = 2 * tunnel_length * quad(
    lambda u: np.sqrt(2 * mass * e * barrier_up * (1 - u)) / hbar, 0, 1)[0]
wkb_formula = 4 * np.sqrt(2 * mass) * (e * barrier_up) ** 1.5 \
    / (3 * hbar * e * E_up)
assert abs(wkb / wkb_formula - 1) < 1e-6
leakage = e**2 * E_up**2 / (8 * np.pi * planck * barrier_up) \
    * (m_e / mass) * np.exp(-wkb)
drift_speed = 1e5            # m/s
transit_charge = leakage * L / drift_speed
assert transit_charge < 1e-4 * sigma

# Interband tunnelling in the upper layer, two-band dispersion in the gap
gap_up = 3.9                 # eV
assert gap_up / E_up < L2 - w / 2
zener = 2 * gap_up / E_up * quad(
    lambda u: np.sqrt(2 * mass * e * gap_up * u * (1 - u)) / hbar, 0, 1)[0]
zener_formula = np.pi * np.sqrt(2 * mass) * (e * gap_up) ** 1.5 \
    / (4 * hbar * e * E_up)
assert abs(zener / zener_formula - 1) < 1e-6
breakdown = 3e8              # V/m, rough
assert E_up < breakdown

# Conducting state: mobile electrons respond to the grade
band_a = barrier_low + band_offset * np.heaviside(z, 0.5)
band_g = barrier_low + band_offset * grade(z)
on_a, n_a = solve(P_abrupt, eps, none, U_on, band_a)
on_g, n_g = solve(P_graded, eps, none, U_on, band_g)
sheet_a, sheet_g = n_a.sum() * step, n_g.sum() * step
assert np.max(np.abs((on_g - on_a)[outside])) > 0.02
# Freezing the electrons of the abrupt case restores the result
frozen_a, _ = solve(P_abrupt, eps, -e * n_a, U_on)
frozen_g, _ = solve(P_graded, eps, -e * n_a, U_on)
frozen_error = np.max(np.abs((frozen_g - frozen_a)[outside]))
assert frozen_error < 1e-6
assert np.max(np.abs(frozen_a - on_a)) < 1e-5

MV = 1e8                     # V/m in one MV/cm
print(f"Bound sheet charge sigma: {sigma*100:.2f} uC/cm2")
print(f"  as elementary charges: {sigma/e*1e-4:.3e} cm^-2")
print(f"Relative permittivity: {eps_rel:.1f}")
print(f"Grade width w: {w/nm:.1f} nm")
print(f"Lower, upper thickness: {L1/nm:.0f}, {L2/nm:.0f} nm")
print(f"Upper plate potential, depleted: {U_off:.2f} V")
print(f"Bound density in grade: {sigma/(e*w)*1e-6:.3e} cm^-3")
print(f"Charge from Gauss's law, graded: {gauss_charge*100:.4f} uC/cm2")
print(f"Field jump sigma/eps: {sigma/eps/MV:.3f} MV/cm")
print(f"Field in lower layer: {E_low/MV:.3f} MV/cm")
print(f"Field at grade centre: {field_centre/MV:.3f} MV/cm")
print(f"Field in upper layer: {E_up/MV:.3f} MV/cm")
print("Potential at z: abrupt, graded")
for point in (-50, -3, -1.5, 0, 1.5, 3, 15):
    i = node(point)
    print(f"  z = {point:5.1f} nm: {phi_a[i]:.4f}, {phi_g[i]:.4f} V")
print(f"Centre difference: {(phi_g-phi_a)[node(0)]:.4f} V")
print(f"Largest outside difference below 1e-6 V: {outer_error < 1e-6}")
print(f"Centre displaced by {d/nm:.1f} nm: step s = {step_d*1e3:.1f} mV")
print(f"  shift at z = -3 nm: {(phi_d-phi_a)[edge]*1e3:.1f} mV")
print(f"Bowing b = {bow:.2f}: step s = {step_b*1e3:.1f} mV")
print(f"  shift at z = -3 nm: {(phi_b-phi_a)[edge]*1e3:.1f} mV")
print(f"Permittivity contrast {contrast:.2f}: s = {step_e*1e3:.1f} mV")
print(f"  shift at z = -3 nm: {shift_e*1e3:.1f} mV")
print(f"Donors {donors*1e-6:.0e} cm^-3 bend both by {donor_bend*1e3:.1f} mV")
print(f"Effective mass: {mass/m_e:.2f} m_e; temperature: {temperature:.0f} K")
print(f"Barriers, lower and upper plate: {barrier_low:.2f}, "
      f"{barrier_up:.2f} eV")
print(f"Thermal electrons, upper bound: {thermal_sheet*1e-4:.1e} cm^-2")
print(f"Gate tunnelling length: {tunnel_length/nm:.2f} nm")
print(f"Gate tunnelling exponent: {wkb:.1f}")
print(f"Gate leakage estimate: {leakage*1e-4:.1e} A/cm2")
print(f"Assumed drift speed: {drift_speed*100:.0e} cm/s")
print(f"Leakage charge in transit: {transit_charge*100:.1e} uC/cm2")
print(f"Interband exponent, gap {gap_up:.1f} eV: {zener:.1f}")
print(f"Rough breakdown field: {breakdown/MV:.1f} MV/cm")
print(f"Peak field / breakdown field: {E_up/breakdown:.2f}")
print(f"Conducting state, upper plate: {U_on:.1f} V; "
      f"band offset: {band_offset:.2f} eV")
print(f"Electron sheet, abrupt: {sheet_a*1e-4:.3e} cm^-2")
print(f"Electron sheet, graded: {sheet_g*1e-4:.3e} cm^-2")
print(f"Largest filling, abrupt: {np.max(on_a-band_a):.3f} eV")
print(f"Thermal energy kT: {k*temperature/e:.4f} eV")
print(f"Mobile: shift at z = -3 nm: {(on_g-on_a)[edge]*1e3:.1f} mV")
print(f"Mobile: shift at z = +3 nm: {(on_g-on_a)[node(3)]*1e3:.1f} mV")
print(f"Frozen: outside shift below 1e-6 V: {frozen_error < 1e-6}")
print("all tests passed")
```

Output:

```
Bound sheet charge sigma: 2.00 uC/cm2
  as elementary charges: 1.248e+13 cm^-2
Relative permittivity: 10.0
Grade width w: 6.0 nm
Lower, upper thickness: 100, 25 nm
Upper plate potential, depleted: -7.00 V
Bound density in grade: 2.081e+19 cm^-3
Charge from Gauss's law, graded: 2.0000 uC/cm2
Field jump sigma/eps: 2.259 MV/cm
Field in lower layer: 0.108 MV/cm
Field at grade centre: 1.238 MV/cm
Field in upper layer: 2.367 MV/cm
Potential at z: abrupt, graded
  z = -50.0 nm: -0.5412, -0.5412 V
  z =  -3.0 nm: -1.0499, -1.0499 V
  z =  -1.5 nm: -1.0661, -1.1085 V
  z =   0.0 nm: -1.0824, -1.2518 V
  z =   1.5 nm: -1.4374, -1.4798 V
  z =   3.0 nm: -1.7925, -1.7925 V
  z =  15.0 nm: -4.6329, -4.6329 V
Centre difference: -0.1694 V
Largest outside difference below 1e-6 V: True
Centre displaced by 0.5 nm: step s = 112.9 mV
  shift at z = -3 nm: -87.6 mV
Bowing b = 0.10: step s = 22.6 mV
  shift at z = -3 nm: -17.5 mV
Permittivity contrast 0.04: s = 9.0 mV
  shift at z = -3 nm: -7.1 mV
Donors 1e+16 cm^-3 bend both by 35.3 mV
Effective mass: 0.20 m_e; temperature: 300 K
Barriers, lower and upper plate: 1.00, 1.35 eV
Thermal electrons, upper bound: 4.5e-04 cm^-2
Gate tunnelling length: 5.70 nm
Gate tunnelling exponent: 20.2
Gate leakage estimate: 5.2e-02 A/cm2
Assumed drift speed: 1e+07 cm/s
Leakage charge in transit: 6.5e-08 uC/cm2
Interband exponent, gap 3.9 eV: 58.6
Rough breakdown field: 3.0 MV/cm
Peak field / breakdown field: 0.79
Conducting state, upper plate: 0.0 V; band offset: 0.35 eV
Electron sheet, abrupt: 8.998e+12 cm^-2
Electron sheet, graded: 8.724e+12 cm^-2
Largest filling, abrupt: 0.298 eV
Thermal energy kT: 0.0259 eV
Mobile: shift at z = -3 nm: 53.7 mV
Mobile: shift at z = +3 nm: 105.7 mV
Frozen: outside shift below 1e-6 V: True
all tests passed
```
